# How a donor-energy error spreads between compensating native defects

**Question.** A crystal contains a native donor D⁺ and a native acceptor A⁻ that compensate each other. A first-principles calculation has put the donor's formation energy 0.1 eV too high. How wrong are the two equilibrium concentrations at 1000 K, and how does the answer scale with the size of the error, the temperature, the other charges present and the size of the sample?

**Answer.** The size of the effect depends on what fixes the Fermi level, so the first step is to write both concentrations with the Fermi level visible.

### Concentrations at a given Fermi level

Let $F$ be the Fermi level measured from the valence band edge. Making D⁺ hands one electron to the reservoir at $F$, which costs $+F$. Making A⁻ takes one electron from it, which costs $-F$. The formation energies are therefore $E_D+F$ and $E_A-F$, where $E_D$ and $E_A$ are their values at $F=0$.

A site that may hold a donor has relative weight 1 when perfect and $e^{-(E_D+F)/kT}$ when defective. Its probability of being defective is the second weight divided by the sum of the two. For dilute defects the second weight is far below 1 and drops out of the sum. With $N_D$ and $N_A$ sites per volume,

$$D=N_D\,e^{-(E_D+F)/kT},\qquad A=N_A\,e^{-(E_A-F)/kT}. \tag{1}$$

Formation entropies $S_D$ and $S_A$, if known, multiply $N_D$ by $e^{S_D/k}$ and $N_A$ by $e^{S_A/k}$.

Correcting the error means lowering $E_D$ by $\Delta=0.1$ eV. The temperature, $E_A$, the prefactors and the chemical potentials of the atoms are held fixed. If $F$ is held fixed as well, (1) says that $A$ does not change and $D$ is multiplied by

$$r=e^{\Delta/kT}=e^{0.1/0.08617}=e^{1.160}=3.19 .$$

If the two concentrations were equal before, they are now unequal, and the crystal carries a net charge. In a bulk crystal $F$ must move to remove it.

### With charge neutrality

Multiply the two expressions in (1). The Fermi level cancels:

$$DA=N_DN_A\,e^{-(E_D+E_A)/kT}\equiv P. \tag{2}$$

Lowering $E_D$ by $\Delta$ therefore multiplies $P$ by $r$, whatever $F$ does. Suppose that carriers and charged impurities are negligible. Neutrality then reads $D=A=c$, so $c^2=P$ and

$$c=\sqrt{N_DN_A}\;e^{-(E_D+E_A)/2kT}. \tag{3}$$

Both concentrations are multiplied by

$$\sqrt r=e^{\Delta/2kT}=e^{0.580}=1.79 .$$

The Fermi level shows where the other half of the error went. Setting $D=A$ in (1) and taking logarithms gives

$$\ln N_D-\frac{E_D+F}{kT}=\ln N_A-\frac{E_A-F}{kT}
\;\Rightarrow\;
F=\frac{E_A-E_D}{2}+\frac{kT}{2}\ln\frac{N_D}{N_A}. \tag{4}$$

Lowering $E_D$ by $\Delta$ raises $F$ by $\Delta/2$. The donor's formation energy $E_D+F$ then falls by $\Delta-\Delta/2=\Delta/2$, and the acceptor's, $E_A-F$, also falls by $\Delta/2$. The donor error is shared equally, and the acceptor concentration is wrong although its own energy was right.

The logarithm of the factor is proportional to $\Delta$ and to $1/T$. An error of 0.2 eV at 1000 K gives $1.786^2=3.19$, and an error of the other sign divides by the same factors. To keep the concentrations within a factor of 2 at 1000 K when carriers and charged impurities are negligible, the donor error must stay below $2kT\ln2=0.12$ eV.

If both energies are wrong, by $\Delta_D$ and $\Delta_A$ counted as lowerings, (3) gives the factor $e^{(\Delta_D+\Delta_A)/2kT}$. Equal errors restore 3.19. Opposite errors cancel. A misplaced valence band edge is of the second kind: it enters $E_D$ and $E_A$ with opposite signs, so it shifts $F$ but leaves $c$ alone in this regime.

The equal sharing belongs to equal charges. For a donor of charge $+q$ and an acceptor of charge $-m$, neutrality $qD=mA$ requires both concentrations to change by the same factor. If $F$ rises by $\delta F$, this means $\Delta-q\,\delta F=m\,\delta F$. Hence $\delta F=\Delta/(q+m)$ and the common factor is $e^{m\Delta/(q+m)kT}$. For $q=m=1$ the exponent is halved; for $q=2$, $m=1$ it is divided by three.

### Numbers for calcium fluoride

Bulk calcium fluoride, a lens material for deep-ultraviolet lithography, has native defects of the required kind. A missing fluoride ion is a singly charged donor, and an interstitial fluoride ion is a singly charged acceptor. The fluorine chemical potential enters $E_D$ and $E_A$ with opposite signs, so it cancels from the pair energy $E_D+E_A$.

Take a pair energy of 2.7 eV and a lattice constant of 0.546 nm, both rough. The cubic cell holds eight fluorine sites and four empty fluorine cubes, so $N_D=4.915\times10^{22}$ and $N_A=2.457\times10^{22}$ cm⁻³. Equation (3) gives

$$c=3.475\times10^{22}\;e^{-2.7/(2\times0.08617)}=5.46\times10^{15}\ \text{cm}^{-3}.$$

The split $E_D=-4.65$ eV, $E_A=7.35$ eV is chosen to put $F$ near the middle of a gap of about 12 eV. From (4), $F=6.00+0.03=6.03$ eV. After the correction $F=6.08$ eV, and both concentrations are $9.76\times10^{15}$ cm⁻³.

At fixed $F$ the donors would instead reach $1.74\times10^{16}$ cm⁻³ against $5.5\times10^{15}$ cm⁻³ acceptors, leaving $1.2\times10^{16}$ elementary charges per cm³. In a slab of thickness $L$ with grounded faces, a uniform charge density $\rho$ produces a midplane potential $\rho L^2/8\varepsilon$, from integrating $\phi''=-\rho/\varepsilon$ twice. For $L=1$ µm and relative permittivity 7 this is about 3.9 V. A shift of 0.05 V is enough to restore neutrality, so the fixed-level result cannot hold in a bulk crystal without other charges.

### When electrons and holes take part

With carriers, neutrality is $D+p=A+n$. As long as the carriers are nondegenerate, $n$ varies as $e^{F/kT}$ and $p$ as $e^{-F/kT}$. Suppose the correction multiplies $e^{F/kT}$ by $g$. The new charges are $rD/g$, $p/g$, $gA$ and $gn$, with the old concentrations on the right, and neutrality requires

$$\frac{rD+p}{g}=g\,(A+n)=g\,(D+p),$$

where the last step uses the old neutrality condition. Let $f=D/(D+p)$ be the donors' share of the positive charge. Then

$$g^2=\frac{rD+p}{D+p}=1+f(r-1),$$

$$\frac{D_{\rm new}}{D}=\frac{r}{\sqrt{1+f(r-1)}},\qquad
\frac{A_{\rm new}}{A}=\sqrt{1+f(r-1)}. \tag{5}$$

For $f=1$ both factors are $\sqrt r$. For $f\to0$ the holes, balanced by electrons or by acceptors, fix $F$; the donor factor returns to $r$, and the acceptors do not respond.

The electron concentration has dropped out of (5). Without fixed impurity charge, what produces the factor 1.8 is that donors carry the positive charge; the compensating negative charge may sit on acceptors or on electrons.

With $F$ near midgap, as chosen above for calcium fluoride, the carriers are negligible: with free-electron masses the model gives about $10^{-10}$ cm⁻³. That number belongs to the chosen split, which the fluorine chemical potential shifts. At the same pair energy the holes reach $2\times10^{12}$ cm⁻³ at $F=1.6$ eV, where the donor factor is still 1.79, and $5\times10^{14}$ cm⁻³ at $F=1.1$ eV, where it is 1.85. To see their effect, take a model with a 1.5 eV gap and the same masses, site densities and temperature. Its carrier densities were computed from Fermi–Dirac integrals, and neutrality was solved numerically:

- For $E_D=0.4$, $E_A=1.9$ eV, $f=0.756$. The donor and acceptor factors are 1.96 and 1.63.
- For $E_D=0.9$, $E_A=2.6$ eV, $f=0.009$. The factors are 3.16 and 1.01.
- For $E_D=0.2$, $E_A=3.5$ eV, donors are balanced mainly by electrons and $f=0.969$. The factors are 1.81 and 1.77.

All six agree with (5) to within 0.1 %.

### When impurities carry charge

Let $Q$ be the net concentration of fixed positive impurity charge, in elementary charges per volume, so that $D+p+Q=A+n$. For a small correction put $s=\Delta/kT$ and $\varphi=F/kT$. From (1), $d\ln D/ds=1-\varphi'$ and $d\ln A/ds=\varphi'$, where the prime means $d/ds$. The nondegenerate carriers obey $d\ln n/ds=\varphi'$ and $d\ln p/ds=-\varphi'$. Differentiating neutrality at fixed $Q$,

$$D(1-\varphi')-p\varphi'=(A+n)\varphi'
\;\Rightarrow\;
\varphi'=\frac{D}{D+A+n+p},$$

$$\frac{d\ln D}{ds}=1-\frac{D}{D+A+n+p}. \tag{6}$$

The Fermi level resists the donor error in proportion to the donors' share of all charges that can respond. Impurity charge is absent from the denominator because it does not respond. With $D=A$ and no carriers the exponent is ½. For the first 1.5 eV-gap case with $Q=2\times10^{16}$ cm⁻³ added, a numerical derivative and (6) both give 0.668.

For a finite change without carriers, $A=D+Q$. Inserting this in (2) gives $D^2+QD-P=0$, whose positive root is

$$D=\frac{-Q+\sqrt{Q^2+4P}}{2}. \tag{7}$$

Take $Q$ equal to 1 ppm of the calcium sites, $2.457\times10^{16}$ cm⁻³, as from a trivalent metal on a calcium site. With $P=c^2$, (7) gives $D=1.16\times10^{15}$ cm⁻³ before the correction. With $P$ multiplied by $r$ it gives $3.40\times10^{15}$ cm⁻³. The donor factor is 2.94 and the acceptor factor 1.09. The acceptors are tied to the impurity charge, so $F$ hardly moves and the donors, now the minority, take most of the error. With 1 ppm of negative charge the roles are exchanged: the donors change by 1.09 and the acceptors by 2.94.

The tolerable impurity level follows from (6) and (7). For $|Q|\ll c$, $D\approx c-Q/2$ and $D+A\approx2c$, so the donor exponent is

$$1-\frac{c-Q/2}{2c}=\frac12+\frac{Q}{4c}.$$

Keeping it within 0.05 of one half needs $|Q|<0.2c=1.1\times10^{15}$ cm⁻³, or about 0.04 ppm of the calcium sites. At 0.1 ppm the donor factor is already 1.97.

### Complexes follow a different power

A neutral complex of one donor and one acceptor has formation energy $E_D+E_A-E_b$, where $E_b$ is its binding energy. The Fermi level cancels, since the complex has no net charge. If each acceptor site has $z$ partner sites, the concentration of complexes is

$$C=zN_A\,e^{-(E_D+E_A-E_b)/kT}. \tag{8}$$

With $E_b$ held fixed, lowering $E_D$ multiplies $C$ by the full $r=3.19$, while the free defects gain $\sqrt r$ if carriers and charged impurities are negligible. The ratio of complexes to free donors then changes by $\sqrt r$.

This can be checked without a Fermi level. Take $10^6$ cells, each of which is empty or holds a free donor, a free acceptor or a complex. Require equal numbers of free donors and acceptors, and sum over all their arrangements with Boltzmann weights. For a pair energy of 1.5 eV and a binding energy of 0.45 eV, lowering the pair energy by 0.1 eV multiplies the mean number of free donors by 1.787 and that of complexes by 3.191.

The condition on $E_b$ matters in practice. If the total energy of the complex was computed directly, an error in the isolated donor does not enter it. Correcting $E_D$ then lowers the inferred $E_b$ by the same amount, and $C$ in (8) stays as it was.

In calcium fluoride the nearest vacancy sites around an interstitial are assumed to recombine with it. The next shell has 24 sites at 0.453 nm. A continuum estimate of the attraction, $e^2/4\pi\varepsilon R$ at that distance, gives $E_b=0.45$ eV; at so short a distance it is a rough guide. Equation (8) then gives $C=2.8\times10^{12}$ cm⁻³, about $5\times10^{-4}$ of the free donors. Counting all shells out to 1.2 nm with the same continuum attraction raises this to about $1\times10^{-3}$, so few donors are paired. The complexes are neutral, so whatever their number they leave the condition $D=A$ for the free defects unchanged.

### Attraction between the free defects

Even unpaired, each charged defect gathers a slight excess of opposite charge. For small potentials, Boltzmann populations turn Poisson's equation into $\nabla^2\phi=\phi/\lambda^2$ away from the ion, with

$$\lambda=\sqrt{\frac{\varepsilon kT}{2e^2c}},$$

the 2 counting both defect species. The solution around a charge $e$ is $\phi=e\,e^{-R/\lambda}/4\pi\varepsilon R$. Near the ion it equals the bare potential minus $e/4\pi\varepsilon\lambda$. Charging the ion gradually from zero brings in a factor ½, so its energy is lowered by

$$w=\frac{e^2}{8\pi\varepsilon\lambda}.$$

Here $\lambda=55$ nm and $w=1.9$ meV. Each concentration is raised by $e^{w/kT}$, about 2 %. Since $w$ grows as $\sqrt c$, it is larger after the correction, and solving for $c$ and $w$ together changes the factor from 1.786 to 1.800.

### When the sample is thin

Neutrality needs room. Consider a film whose two faces hold $F$ fixed relative to the local bands and which was neutral and field-free before the correction. It can exchange fluorine with its surroundings, so the two defect numbers need not be equal. Let $y$ be the local rise of $F$ relative to the bands, in units of $kT$. Excess donors raise the potential $\phi$, which lowers the electron bands, so $y=e\phi/kT$. Poisson's equation becomes

$$y''=-\frac{e^2c}{\varepsilon kT}\left(re^{-y}-e^{y}\right)
=-\frac{1}{2\lambda^2}\left(re^{-y}-e^{y}\right),$$

with $y=0$ at both faces. Put $y=\tfrac12\ln r+v$. Then $re^{-y}=\sqrt r\,e^{-v}$ and $e^y=\sqrt r\,e^{v}$, so

$$v''=\frac{\sinh v}{\lambda'^2},\qquad \lambda'=\frac{\lambda}{r^{1/4}}=41\ \text{nm}.$$

This $\lambda'$ is the Debye length at the corrected concentration. Replacing $\sinh v$ by $v$, with $v=-\tfrac12\ln r$ at the faces, gives $v=-\tfrac12\ln r/\cosh(L/2\lambda')$ at the middle of a film of thickness $L$. The donor factor there is

$$re^{-y}=\sqrt r\,e^{-v}\approx r^{\frac12+\frac{1}{2\cosh(L/2\lambda')}}. \tag{9}$$

The exponent runs from 1 in a thin film to ½ in a thick one. The numerical solution with the full $\sinh v$ gives 3.19 at 2 nm, 2.90 at 50 nm and 1.79 at 1000 nm; (9) gives 2.91 at 50 nm. For a film much thinner than the Debye length, under these face conditions, the fixed-level factor is the right one. At intermediate thickness the result depends on the assumption of a field-free film, which the surfaces of an ionic crystal need not satisfy. If the faces hold $F$ 0.2 eV above or below the bulk neutral level, the factor in the middle of the 50 nm film is 3.16 or 2.03 instead of 2.90, and (9) does not apply.

### The model beside a real crystal

The lattice constant, gap, pair energy and permittivity are rough values for calcium fluoride, not computed defect energies. The absolute value of $c$ is uncertain: an error of 0.3 eV in the pair energy alone changes it by a factor of 5.7. The formation entropy was also set to zero above. A pair entropy of $5k$, taken as a round value, multiplies $c$ by $e^{5/2}=12$, to $6.7\times10^{16}$ cm⁻³. It cancels from the ideal factor 1.79, and with the defect attraction included the factor becomes 1.84. It does matter for thin films: the Debye length before the correction shrinks from 55 to 16 nm, and the donor factor in the middle of a 50 nm film that was field-free before the correction falls from 2.90 to 2.05; with the faces holding $F$ 0.2 eV above or below the bulk level it would be 2.69 or 1.43. Neutral defects are negligible if the donor's level lies 2 eV above $F$ and the acceptor's 2 eV below it: with a factor 2 for the spin of the unpaired electron, their population relative to the charged ones is then $2e^{-2/0.08617}\approx2\times10^{-10}$.

One assumption that a real crystal can easily break is the absence of net impurity charge. At +1 ppm the donor factor is 2.94 without the entropy, but 1.94 with it, because the native defects are then more numerous. With negative impurity charge it can approach 1. In a bulk crystal with negligible carriers, the donor factor can thus lie anywhere from 1 to 3.2. Predicting it needs the net impurity charge and the absolute native concentration at the temperature of interest. These figures describe equilibrium at 1000 K; recombination during cooling is not modelled. The check's output is printed below.

## Values computed for the example and the checks

```
Temperature: 1000 K; kT: 0.08617 eV
Donor energy lowered by: 0.10 eV
Fixed-Fermi-level donor factor: 3.191
Compensated factor, formula: 1.786
CaF2, rough inputs:
Lattice constant: 0.546 nm; gap: 12.0 eV
Pair energy: 2.70 eV; permittivity: 7.0
E_D: -4.65 eV; E_A: 7.35 eV
Fluorine sites: 4.915e+22 cm^-3
Interstitial sites: 2.457e+22 cm^-3
D before: 5.461e+15; after: 9.756e+15 cm^-3
A before: 5.461e+15; after: 9.756e+15 cm^-3
D at fixed Fermi level: 1.743e+16 cm^-3
Solved factors D, A: 1.786, 1.786
Fermi level before, after: 6.0299, 6.0799 eV
Opposite errors, D factor: 1.000
Equal errors, D factor: 3.191
Electrons, holes: 1.2e-10, 6.2e-11 cm^-3
Other charge state, level 2.0 eV away: ratio 1.7e-10
Net impurity charge (ppm of Ca sites), entropy (k), D, A factors:
  +0.1 ppm, 0 k: 1.969, 1.620
  +1.0 ppm, 0 k: 2.935, 1.087
  -1.0 ppm, 0 k: 1.087, 2.935
  +1.0 ppm, 5 k: 1.936, 1.648
c with pair entropy 5 k: 6.653e+16 cm^-3
Debye length before, after: 55.2, 41.3 nm
Debye-Hueckel lowering per ion: 1.86 meV
Factor with Debye-Hueckel: 1.800
Same with pair entropy 5 k: 1.837
Close pair distance: 0.453 nm; sites: 24
Continuum binding: 0.454 eV
Close pairs: 2.84e+12 cm^-3; per free donor: 5.2e-04
Film thickness and midplane donor factor:
  2 nm: 3.191
  50 nm: 2.901
  1000 nm: 1.786
Model gap 1.5 eV: donor share f, D and A factors:
  mixed: f=0.756, 1.958, 1.630
  carriers dominate: f=0.009, 3.159, 1.010
  donors and electrons: f=0.969, 1.805, 1.768
Local donor exponent, solved: 0.6676; formula: 0.6676
Counted free and bound factors: 1.787, 3.191
```
